Dear colleague,

In the model Si/SiGe double dot that I set out for you below, the exchange energy is the difference of two energies near 7.22 meV. A truncated configuration-interaction (CI) calculation gives an upper bound to each, and the difference of two upper bounds can err in either direction. The following problem turns the energy variances of the two CI states into an interval that contains the true exchange energy of the model.

## The problem

Two electrons occupy two dots, L and R, whose centres are a distance $d$ apart. I take one valley, no magnetic field and no spin-orbit coupling, so total spin is conserved. A singlet then has an orbital wave function that is symmetric under exchange of the electrons, and a triplet has an antisymmetric one. For the triplet I fix one spin projection, so that its spin degeneracy is not counted among the levels.

Each dot carries an infinite ladder of oscillator orbitals $n=0,1,2,\dots$ for motion along the line through the dots, with spacing $\Delta$ and oscillator length $\ell$. Motion in the other two directions is frozen, and all orbitals are taken to be orthonormal. The energy zero is chosen so that the lowest orbital lies at $\Delta$. The displacement of electron $i$ from the centre of its dot, counted away from the other dot, is $u_i=\ell(a_i+a_i^\dagger)/\sqrt2$, where $a_i$ lowers its quantum number $n_i$.

Two electrons in the same dot repel with energy $U$, whatever their orbitals. For electrons in different dots, the model keeps the Coulomb energy at separation $d+u_1+u_2$ to first order in the displacements. Tunnelling has amplitude $-t$, with $t>0$, and preserves $n$. Let $P$ project on the states with one electron in each dot, and let $X_i$ move electron $i$ to the other dot. The Hamiltonian is

$$H=\Delta\,(2+a_1^\dagger a_1+a_2^\dagger a_2)+PV\Big(1-\frac{u_1+u_2}{d}\Big)+(1-P)\,U-t\,(X_1+X_2),\tag{1}$$

with $V=e^2/(4\pi\varepsilon_0\varepsilon d)$ in SI units.

The assumed parameters of the model are $\Delta=$ 3 meV, $\ell=$ 12 nm, $d=$ 100 nm, $U=$ 10 meV and $t=$ 0.015 meV. For $\varepsilon$ I use 11.7, the compiled room-temperature static dielectric constant of bulk silicon (Ioffe Institute), and I assume that it applies throughout the cold structure. All results below belong to this model.

The CI space of order $N$ contains every configuration with $n_1+n_2\le N$, with the electrons in the same dot or in different dots. The tasks are these.

(a) Derive a two-sided bound on the error of the CI exchange energy.

(b) Find a lower bound to the second level of each spin sector.

(c) Evaluate the interval for $N=0,1,2$. Find the first order that fixes the sign of the exchange energy, and the first that guarantees it to 1%.

(d) Compare the bounds with the actual errors.

(e) Find what a second, conserved valley does to the bound.

## (a) The two-sided bound

Consider one spin sector, with discrete eigenvalues $\mathcal E_0<\mathcal E_1\le\mathcal E_2\le\dots$. Let $\psi$ be a normalised trial state for which $H\psi$ has a finite norm, and let $w_k$ be its weight in eigenstate $k$. The weights are non-negative and sum to one. The mean energy and the variance are

$$E=\sum_k w_k\mathcal E_k,\qquad \sigma^2=\sum_k w_k(\mathcal E_k-E)^2=\|(H-E)\psi\|^2 .$$

The excess $\delta=E-\mathcal E_0=\sum_k w_k(\mathcal E_k-\mathcal E_0)$ is a sum of non-negative terms, so $\delta\ge0$.

Write $\mathcal E_S$ and $\mathcal E_T$ for the true lowest singlet and triplet energies, and $E_S=\mathcal E_S+\delta_S$ and $E_T=\mathcal E_T+\delta_T$ for their CI values. My sign convention is $J=\mathcal E_T-\mathcal E_S$, so $J$ is positive when the singlet lies lower. With $J_{\rm CI}=E_T-E_S$ we have $J_{\rm CI}-J=\delta_T-\delta_S$. Dropping one non-negative excess or the other gives

$$-\delta_S\le J_{\rm CI}-J\le\delta_T .\tag{2}$$

To use this we need an upper bound on each excess that does not contain the unknown $\mathcal E_0$. Suppose we know a number $\beta$ with

$$E<\beta\le\mathcal E_1 .$$

The product $(\mathcal E_k-\mathcal E_0)(\mathcal E_k-\beta)$ vanishes for $k=0$, and for $k\ge1$ neither factor is negative. Its weighted sum is therefore non-negative. Write each factor as $\mathcal E_k-E$ plus a constant. The terms linear in $\mathcal E_k-E$ sum to zero, which leaves

$$0\le\sum_k w_k(\mathcal E_k-\mathcal E_0)(\mathcal E_k-\beta)=\sigma^2-\delta\,(\beta-E).$$

Division by the positive number $\beta-E$ gives Temple's inequality,

$$0\le\delta\le b,\qquad b=\frac{\sigma^2}{\beta-E}.\tag{3}$$

Apply it to each sector separately and insert the results in (2). Then $-b_S\le J_{\rm CI}-J\le b_T$, or

$$\boxed{\,J_{\rm CI}-\frac{\sigma_T^2}{\beta_T-E_T}\;\le\;J\;\le\;J_{\rm CI}+\frac{\sigma_S^2}{\beta_S-E_S}\,}\tag{4}$$

The triplet variance sets the lower end and the singlet variance sets the upper end. Each denominator refers to the next level of the same spin, so the small singlet–triplet splitting does not enter it. A shift of the energy zero changes neither the variances nor the denominators.

If $J_{\rm CI}>b_T$, the lower end is positive, and the relative error obeys

$$\frac{|J_{\rm CI}-J|}{J}\le\rho,\qquad\rho=\frac{\max(b_S,b_T)}{J_{\rm CI}-b_T}.\tag{5}$$

The condition $\beta\le\mathcal E_1$ cannot be dropped. Take a state with weight $1-p$ on the lowest level and weight $p$ on the next, where $0<p<1$, and put $\gamma=\mathcal E_1-\mathcal E_0$. Then $\delta=p\gamma$, $\sigma^2=p(1-p)\gamma^2$ and $\mathcal E_1-E=(1-p)\gamma$. For $\beta=\mathcal E_1$ this gives $b=\delta$, and any larger $\beta$ gives a false bound. By the min–max theorem the second CI root lies at or above $\mathcal E_1$, so we need a separate argument for $\beta$.

## (b) A lower bound to the next level

Introduce the independent oscillator operators $A=(a_1+a_2)/\sqrt2$ and $B=(a_1-a_2)/\sqrt2$. They satisfy $A^\dagger A+B^\dagger B=a_1^\dagger a_1+a_2^\dagger a_2$ and $u_1+u_2=\ell(A+A^\dagger)$. Equation (1) becomes

$$H=E_{\rm ref}+\Delta(A^\dagger A+B^\dagger B)-GP(A+A^\dagger)+W(1-P)-t(X_1+X_2),\tag{6}$$

where the data give

- $V=$ 1.2307 meV,
- $E_{\rm ref}=2\Delta+V=$ 7.2307 meV,
- $G=V\ell/d=$ 0.14769 meV,
- $W=U-V=$ 8.7693 meV.

First set $t=0$, so that $P$ commutes with $H$. For $P=1$ we complete the square:

$$\Delta A^\dagger A-G(A+A^\dagger)=\Delta\Big(A^\dagger-\frac G\Delta\Big)\Big(A-\frac G\Delta\Big)-\frac{G^2}{\Delta}.$$

This is a displaced oscillator. The levels are $E_*+m\Delta$ with $m=0,1,2,\dots$ and $E_*=E_{\rm ref}-G^2/\Delta$. The lowering $G^2/\Delta=$ 7.271 µeV is the energy gained when the electrons push each other outward. For $P=0$ the levels are $E_{\rm ref}+W+m\Delta$.

The oscillator ground state is symmetric under exchange of the electrons. It combines with the symmetric combination of the charge states $|LR\rangle$ and $|RL\rangle$ to give one singlet, and with the antisymmetric combination to give one triplet. Each sector thus has a single state at $E_*$. Since $W>\Delta$, its next level is $E_*+\Delta$.

Now restore the tunnelling. Each $X_i$ has eigenvalues $\pm1$, so the tunnelling term has norm at most $2t$, and it acts within each spin sector. By the min–max theorem it lowers no ordered eigenvalue by more than $2t$. For both sectors we may therefore take

$$\beta=E_{\rm ref}+\Delta-\frac{G^2}{\Delta}-2t .\tag{7}$$

In numbers, $\beta-E_{\rm ref}=$ 3 meV − 0.00727 meV − 0.0300 meV = 2.9627 meV. This bound includes the whole infinite ladder of orbitals.

## (c) The CI energies and their variances

Define the charge states

$$|S\rangle=\frac{|LR\rangle+|RL\rangle}{\sqrt2},\qquad |D\rangle=\frac{|LL\rangle+|RR\rangle}{\sqrt2},\qquad |T\rangle=\frac{|LR\rangle-|RL\rangle}{\sqrt2}.$$

The operator $X_1+X_2$ sends $|S\rangle$ to $2|D\rangle$, sends $|D\rangle$ to $2|S\rangle$, and annihilates $|T\rangle$. From here on, let $n$ count the quanta of $A$, with the $B$ oscillator in its ground state. The states $|S,n\rangle$ and $|D,n\rangle$ form a singlet block that $H$ maps into itself, and the states $|T,n\rangle$ form such a triplet block. In both blocks the truncation reads $n\le N$.

Measure the CI energy as $x=E-E_{\rm ref}$. The states $|S,0\rangle$ and $|T,0\rangle$ have mean energy $E_{\rm ref}$, so the lowest root of each block has $x\le0$. The premise $E<\beta$ therefore holds at every order. A sector has just one level below $\beta$, and by the min–max theorem it has no more than one CI root there. These roots are consequently the lowest of the whole CI space for their spin.

Write the singlet as $\psi=\sum_{n=0}^N\big(c_n|S,n\rangle+f_n|D,n\rangle\big)$, with real coefficients and $\sum_n(c_n^2+f_n^2)=1$. Equation (6) gives the CI equations

$$(n\Delta-x)\,c_n-G\sqrt n\,c_{n-1}-G\sqrt{n+1}\,c_{n+1}-2t f_n=0,$$

$$(W+n\Delta-x)\,f_n-2t\,c_n=0,$$

with $c_{-1}=c_{N+1}=0$. Eliminating $f_n$ gives a downward recursion for the ratios $r_n=c_n/c_{n-1}$:

$$r_n=\frac{G\sqrt n}{\kappa_n-G\sqrt{n+1}\;r_{n+1}},\qquad\kappa_n=n\Delta-x-\frac{4t^2}{W+n\Delta-x}.\tag{8}$$

It starts from $r_{N+1}=0$, and the remaining equation, $\kappa_0=Gr_1$, fixes $x$. The triplet equations follow on putting $t=0$ and $f_n=0$.

The variance has to be formed with the full $H$, because the truncated matrix has $\psi$ as an eigenvector and would give zero. The residual $(H-E)\psi$ has no component inside the CI space. The one term of (6) that leads out of that space is $-GPA^\dagger$, acting on the last retained state. The residual is thus $-G\sqrt{N+1}\,c_N$ times $|S,N+1\rangle$ or $|T,N+1\rangle$, and

$$\sigma^2=(N+1)\,G^2c_N^2 .\tag{9}$$

**Order 0.** The triplet has $x_T=0$ and $c_0=1$, so $\sigma_T=G$. The singlet is the lower root of a two-by-two matrix with diagonal elements $0$ and $W$ and coupling $-2t$. Hence

$$J_{\rm CI}=-x_S=\tfrac12\Big(\sqrt{W^2+16t^2}-W\Big),$$

which is 0.1026 µeV. The triplet bound is $b_T=$ (0.1477 meV)² / (2.963 meV) = 7.36 µeV. This is 72 times $J_{\rm CI}$, so the interval leaves the sign of $J$ open.

**Order 1.** The triplet is now a two-by-two problem, with

$$x_T=\tfrac12\Big(\Delta-\sqrt{\Delta^2+4G^2}\Big),\qquad r_1=\frac{G}{\Delta-x_T},\qquad c_1^2=\frac{r_1^2}{1+r_1^2}.$$

These give $x_T=$ −7.2531 µeV and $c_1^2=$ 0.002406. By (9) and (3), $b_T=$ (10.25 µeV)² / (2970 µeV) = 35.3 neV.

**Order 2.** For the triplet, (8) gives $r_1=$ 0.04923 and $r_2=$ 0.03477, and normalisation gives $c_2^2=$ 2.923 × 10⁻⁶. Then $b_T=$ (0.4373 µeV)² / (2970 µeV) = 0.0644 neV.

The singlet follows from the same equations with $t$ retained. Here are both sectors together.

| $N$ | $x_S$ (µeV) | $x_T$ (µeV) | $\sigma_S$ (µeV) | $\sigma_T$ (µeV) |
|---|---|---|---|---|
| 0 | -0.102630 | 0 | 147.688 | 147.689 |
| 1 | -7.355594 | -7.253112 | 10.2450 | 10.2451 |
| 2 | -7.373108 | -7.270627 | 0.437302 | 0.437312 |

Equation (4) converts them into intervals, with all energies in neV.

| $N$ | $J_{\rm CI}$ | $b_S$ | $b_T$ | lower end | upper end |
|---|---|---|---|---|---|
| 0 | 102.630 | 7361.8 | 7362.1 | -7259.5 | 7464.4 |
| 1 | 102.482 | 35.339 | 35.341 | 67.141 | 137.821 |
| 2 | 102.482 | 0.0644 | 0.0644 | 102.417 | 102.546 |

Order 1 is the first to prove that the singlet lies lower, but (5) still allows a relative error of 53%. Order 2 reduces this to 0.063% and is the first to meet the target. Its triplet bound is a fraction 8.9 × 10⁻⁹ of the total energy.

You can also state the target as a stopping rule. Order 1 proves $J\ge J_{\rm low}=$ 67.1 neV, and every denominator in (4) is at least $\beta-E_{\rm ref}$. A relative tolerance $\tau$ is therefore met once both states satisfy

$$\sigma\le\sqrt{\tau\,J_{\rm low}\,(\beta-E_{\rm ref})}.$$

For 1% the right side is 1.41 µeV, which order 1 exceeds and order 2 does not. The energy spread of a trial state need not be smaller than $J$, because it enters (3) squared and divided by an energy close to the orbital spacing. At order 2, $\sigma_T$ is still 4.3 times $J_{\rm CI}$.

## (d) The bounds against the actual errors

The triplet block contains no tunnelling, so its lowest eigenvalue is the $E_*$ of part (b). This lies below $\beta$, and hence $\mathcal E_T=E_*$. For the singlet I take order 4 as a reference. Since $|c_4|\le r_1r_2r_3r_4$, equations (3) and (9) limit its excess to 5.3 × 10⁻⁸ neV. The resulting exchange energy is $J=$ 102.482 neV, which lies inside all three intervals.

| $N$ | $\delta_S$ (neV) | $\delta_T$ (neV) | $b_S/\delta_S$ | $b_T/\delta_T$ |
|---|---|---|---|---|
| 0 | 7270.50 | 7270.65 | 1.01 | 1.01 |
| 1 | 17.5352 | 17.5359 | 2.02 | 2.02 |
| 2 | 0.0213 | 0.0213 | 3.03 | 3.03 |

At these orders Temple's inequality overstates each excess by a factor close to $N+1$. The bound on $J$ is much looser than that, because the two excesses nearly cancel. At order 0 the actual error is $\delta_T-\delta_S=$ 0.148 neV, against a bound of 7.36 µeV. Even this small error is resolved by order 2, whose interval excludes the order-0 value.

Equation (4) assumes no such cancellation, so it also holds when the two sectors are treated unequally. Take the singlet from order 0 and the triplet from order 2. Then $J_{\rm CI}=$ −7.17 µeV, which has the wrong sign, and the error reaches 98.8% of the permitted $-b_S$. With the orders interchanged, $J_{\rm CI}=$ 7.37 µeV, and the error reaches 98.8% of the permitted $b_T$. Each side of the bound is thus nearly attained within this model.

## (e) A second valley

Give each electron a second valley at an assumed energy $E_v=$ 0.1 meV above the first. Let it have the same orbitals, tunnelling and repulsion, and let no term change a valley index. The CI states and their variances stay as they were, but each spin sector acquires new levels.

Since $J>0$, the lowest orbital energy of either symmetry is $\mathcal E_S$. Any state with an electron in the upper valley therefore lies at or above $\mathcal E_S+E_v$. Equation (3) gives $\mathcal E_S\ge E_S-b_S$, so a valid bound to the second level of either enlarged sector is

$$\beta'=\min\big(\beta,\;E_S-b_S+E_v\big).$$

At order 2 the second entry is the smaller, and $\beta'-E_T=$ 99.9 µeV. With $\beta'$ in place of $\beta$, the guarantee (5) weakens to 1.9% and misses the target.

The number of electrons in the upper valley is conserved, however, so the proof of part (a) can be carried out in the subspace where that number is zero. There (7) applies, and the narrow interval is restored. The level that $\beta$ must bound is the next one among the states that share the conserved quantum numbers of the trial state.

In frequency units, order 2 places $J/h$ between 24.764 MHz and 24.796 MHz. If you measure a splitting whose error bar lies wholly outside this interval, no enlargement of the CI space can remove the disagreement: the Hamiltonian (1) or its assumed parameters would have to change.